**Dispersion as a static correlation of two dipoles**

For two spherical atoms a distance R apart on the z axis, with instantaneous Coulomb interaction and leading interaction energy −C6/R⁶, the stationary ground state has ⟨d_Az d_Bz⟩ = 2C6/(3R³) to leading order, where d_A and d_B are the atomic dipoles. The program diagonalizes two coupled charged oscillators and asserts that energy, correlation, variance and equal-sign probability agree with the closed formulas. It also asserts that the mean dipoles vanish under dipole coupling, that the coupled ground state does not change in time, and that the self-consistent product state along z has full variance but no attraction. The output shows a correlation of 0.0040 e² bohr² along z and, for dipole coupling alone, a pair energy of −6.000 × 10⁻⁶ hartree (the full Coulomb interaction makes it about 11% larger in magnitude); the tiny product-state energy is the remainder of the iteration. With the dipole-quadrupole coupling added, expanded symbolically from Coulomb's law, each bound charge shifts towards the other atom by about 1.43 × 10⁻⁵ bohr, and the program asserts the R⁻⁷ falloff of this shift. The higher couplings, which the program leaves out, raise the shift to about 1.65 × 10⁻⁵ bohr at this distance. Two hydrogen atoms, treated with dipole coupling and without exchange, give C6 = 6.499 hartree bohr⁶ and obey the same relation between correlation and C6.

## Check in Python

```python
# Result under test: the dispersion energy -C6/R^6 of two spherical atoms comes
# with a static correlation <dA_z dB_z> = 2 C6/(3 R^3) in a stationary state.
# The mean dipoles vanish for dipole-dipole coupling; with the next coupling the
# bound charge shifts by <a_z> = 6 C6/(k R^7) towards the partner.
# Model: charge -1, mass 1, frequency omega, bound to a fixed charge +1.
# a, b: displacements in atoms A, B; k: spring constant; alpha: polarizability;
# R: distance along z; t = (1, 1, -2): dipole coupling factors for x, y, z.
# Atomic units (hbar = e = m_e = 1) throughout.
import itertools
from math import factorial
import numpy as np
import sympy as sp
from scipy.linalg import eigh, expm
from scipy.special import eval_hermite
from scipy.constants import physical_constants

omega = 0.5
R0 = 10.0
k = omega**2
alpha = 1.0 / k
C6 = 0.75 * omega * alpha**2
factors = (1.0, 1.0, -2.0)
N = 12


def position(size):
    off = np.sqrt(np.arange(1, size) / (2 * omega))
    return np.diag(off, 1) + np.diag(off, -1)


x = position(N)
h = np.diag(omega * np.arange(N))      # energy above the zero-point level
one = np.eye(N)
XA, XB = np.kron(x, one), np.kron(one, x)
XX = np.kron(x, x)
H0 = np.kron(h, one) + np.kron(one, h)


def mean(op, state):
    return float(np.real(np.vdot(state, op @ state)))


def solve_axis(R, t):
    H = H0 + t / R**3 * XX
    energies, states = np.linalg.eigh(H)
    g = states[:, 0]
    return {"E": energies[0], "state": g, "H": H, "corr": mean(XX, g),
            "meanA": mean(XA, g), "meanB": mean(XB, g),
            "var": mean(XA @ XA, g), "V": t / R**3 * mean(XX, g),
            "H0": mean(H0, g)}


def mode_energy(R):
    s = np.array(factors) * alpha / R**3
    return 0.5 * omega * np.sum(np.sqrt(1 + s) + np.sqrt(1 - s) - 2)


# --- coupled oscillators: diagonalization against closed formulas ---
axes = [solve_axis(R0, t) for t in factors]
E_pair = sum(r["E"] for r in axes)
V_pair = sum(r["V"] for r in axes)
H0_pair = sum(r["H0"] for r in axes)
E_london = -C6 / R0**6
assert abs(E_pair - mode_energy(R0)) < 1e-12
assert abs(E_pair / E_london - 1) < 1e-4
assert abs(V_pair / (2 * E_london) - 1) < 1e-3
assert abs(H0_pair / (-E_london) - 1) < 1e-3
for r, t in zip(axes, factors):
    assert abs(r["meanA"]) < 1e-10 and abs(r["meanB"]) < 1e-10
    assert abs(r["corr"] / (-t * C6 / (3 * R0**3)) - 1) < 1e-3
zax = axes[2]
var_free = mean(x @ x, one[0])
assert abs(var_free - omega * alpha / 2) < 1e-12
var_change = zax["var"] / var_free - 1
assert abs(var_change / (0.375 * (2 * alpha / R0**3)**2) - 1) < 1e-3
rho = zax["corr"] / zax["var"]
assert abs(rho / (alpha / R0**3) - 1) < 1e-3
far = solve_axis(2 * R0, -2.0)
p_corr = np.log2(zax["corr"] / far["corr"])
p_var = np.log2(var_change / (far["var"] / var_free - 1))
assert abs(p_corr - 3) < 1e-3 and abs(p_var - 6) < 1e-2

# --- probability of equal signs, from the wavefunction in Hermite functions ---
nodes, weights = np.polynomial.legendre.leggauss(200)
xi, wt = 6 * (nodes + 1), 6 * weights
phi = np.array([eval_hermite(n, xi) * np.exp(-xi**2 / 2)
                / np.sqrt(2.0**n * factorial(n) * np.sqrt(np.pi))
                for n in range(N)])
half = (phi * wt) @ phi.T
parity = (-1.0)**np.arange(N)
sign_op = half * (1 - np.outer(parity, parity))
c = zax["state"].reshape(N, N)
p_same = 0.5 * (1 + np.sum(c * (sign_op @ c @ sign_op.T)))
assert abs(p_same - 0.5 - np.arcsin(rho) / np.pi) < 1e-8

# --- best product state along z: self-consistent mean field ---
mean_b = 1.0                           # deliberately polarized start
for _ in range(30):
    sa = np.linalg.eigh(h - 2 / R0**3 * mean_b * x)[1][:, 0]
    mean_a = mean(x, sa)
    sb = np.linalg.eigh(h - 2 / R0**3 * mean_a * x)[1][:, 0]
    mean_b = mean(x, sb)
E_product = mean(h, sa) + mean(h, sb) - 2 / R0**3 * mean_a * mean_b
var_product = mean(x @ x, sa) - mean_a**2
assert abs(E_product) < 1e-12 and abs(var_product - var_free) < 1e-10
assert zax["E"] < -1e-6

# --- time evolution: coupled ground state against suddenly coupled product ---
steps = 40
U = expm(-1j * zax["H"] * np.pi / omega / steps)
ground = zax["state"].astype(complex)
product = np.eye(N * N)[0].astype(complex)
drift, quench = 0.0, []
for _ in range(steps):
    ground, product = U @ ground, U @ product
    drift = max(drift, abs(mean(XX, ground) - zax["corr"]),
                abs(mean(XA, ground)), abs(mean(XA @ XA, ground) - zax["var"]))
    quench.append(mean(XX, product))
assert drift < 1e-10
assert abs(max(quench) / (2 * zax["corr"]) - 1) < 0.02
assert abs(min(quench)) < 0.02 * zax["corr"]

# --- two-time function of an isolated atom ---
two_time = []
for phase in (0.7, np.pi):
    u = expm(-1j * h * phase / omega)
    x_later = u.conj().T @ x @ u
    two_time.append(mean((x_later @ x + x @ x_later) / 2, one[0]))
    assert abs(two_time[-1] - omega * alpha / 2 * np.cos(phase)) < 1e-10

# --- mean dipole: expand Coulomb's law to R^-4, diagonalize in 3D ---
lam = sp.Symbol("lam")
A = sp.symbols("ax ay az")
B = sp.symbols("bx by bz")


def inverse_distance(u):
    w = 2 * lam * u[2] + lam**2 * sum(q**2 for q in u)
    return sum(sp.binomial(sp.Rational(-1, 2), n) * w**n for n in range(4))


coulomb = sp.expand(1 + inverse_distance([q - p for p, q in zip(A, B)])
                    - inverse_distance(B) - inverse_distance([-p for p in A]))
V3, V4 = coulomb.coeff(lam, 2), coulomb.coeff(lam, 3)
assert sp.expand(coulomb.coeff(lam, 1)) == 0
assert sp.expand(V3 - A[0]*B[0] - A[1]*B[1] + 2*A[2]*B[2]) == 0

levels = [q for q in itertools.product(range(4), repeat=3) if sum(q) <= 3]
idx = np.array(levels)
powers = [np.linalg.matrix_power(position(8), p)[:4, :4] for p in range(3)]


def monomial(exponents):
    out = np.ones((len(levels), len(levels)))
    for axis, p in enumerate(exponents):
        out = out * powers[p][np.ix_(idx[:, axis], idx[:, axis])]
    return out


def operator(poly):
    return sum(float(cf) * np.kron(monomial(m[:3]), monomial(m[3:]))
               for m, cf in sp.Poly(poly, *A, *B).terms())


M3, M4 = operator(V3), operator(V4)
h3 = np.diag(omega * idx.sum(axis=1))
I3 = np.eye(len(levels))
H3 = np.kron(h3, I3) + np.kron(I3, h3)
AZ = np.kron(monomial((0, 0, 1)), I3)
BZ = np.kron(I3, monomial((0, 0, 1)))


def mean_shifts(R):
    g = np.linalg.eigh(H3 + M3 / R**3 + M4 / R**4)[1][:, 0]
    return mean(AZ, g), mean(BZ, g)


shift_a, shift_b = mean_shifts(R0)
shift_far = mean_shifts(2 * R0)[0]
p_shift = np.log2(shift_a / shift_far)
shift_formula = 6 * C6 / (k * R0**7)
step = 0.1
slope = (mode_energy(2*R0 + step) - mode_energy(2*R0 - step)) / (2 * step)
assert shift_a > 0 and abs(shift_a + shift_b) < 1e-10
assert abs(shift_a / shift_formula - 1) < 0.03
assert abs(shift_far / (6 * C6 / (k * (2*R0)**7)) - 1) < 3e-3
assert abs(k * shift_far / slope - 1) < 3e-3
assert abs(p_shift - 7) < 0.03


# --- two hydrogen atoms: 1s and p functions r^j exp(-r), dipole coupling ---
def hydrogen_pair(R, size):
    def I(n):
        return factorial(n) / 2.0**(n + 1)
    js = range(1, size + 1)
    S = np.array([[I(i + j + 2) for j in js] for i in js])
    K = np.array([[0.5 * ((i+1)*(j+1)*I(i+j) - (i+j+2)*I(i+j+1) + I(i+j+2))
                   + I(i+j) - I(i+j+1) for j in js] for i in js])
    e, vec = eigh(K, S)
    d = vec.T @ np.array([2 * I(j + 3) for j in js]) / np.sqrt(3)
    pol = 2 * np.sum(d**2 / (e + 0.5))
    dim = 1 + 3 * size
    ha = np.diag(np.concatenate(([0.0], np.tile(e + 0.5, 3))))
    dip = []
    for axis in range(3):
        D = np.zeros((dim, dim))
        D[0, 1 + axis*size:1 + (axis+1)*size] = d
        dip.append(D + D.T)
    H = np.kron(ha, np.eye(dim)) + np.kron(np.eye(dim), ha)
    H = H + sum(t * np.kron(D, D) for t, D in zip(factors, dip)) / R**3
    energies, states = np.linalg.eigh(H)
    return pol, energies[0], mean(np.kron(dip[2], dip[2]), states[:, 0])


RH = 20.0
polH, EH, corrH = hydrogen_pair(RH, 6)
C6H = -EH * RH**6
assert abs(polH - 4.5) < 1e-8
assert abs(C6H + hydrogen_pair(RH, 5)[1] * RH**6) < 1e-3
assert abs(corrH * RH**3 / (2 * C6H / 3) - 1) < 1e-4

eV = physical_constants["Hartree energy in eV"][0]
print("OSCILLATOR MODEL, atomic units")
print(f"omega = {omega} hartree/hbar, R = {R0} bohr")
print(f"spring constant k = {k} hartree/bohr^2")
print(f"polarizability alpha = {alpha:.3f} bohr^3")
print(f"C6 = {C6:.3f} hartree bohr^6")
print(f"coupling ratio 2 alpha/R^3 = {2*alpha/R0**3:.4f}")
print(f"London energy -C6/R^6 = {E_london:.6e} hartree")
print(f"pair energy, diagonalization = {E_pair:.6e} hartree")
print(f"pair energy = {E_pair*eV*1e6:.2f} micro-eV")
print(f"part of pair energy from z axis = {zax['E']:.6e} hartree")
print(f"<V> = {V_pair:.6e} hartree")
print(f"rise of internal energy = {H0_pair:.6e} hartree")
print(f"variance <d_z^2>, isolated atom = {var_free:.6f} e^2 bohr^2")
print(f"relative variance change in pair, z = {var_change:.4e}")
print(f"<dA_z dB_z> = {zax['corr']:.6e} e^2 bohr^2")
print(f"<dA_x dB_x> = {axes[0]['corr']:.6e} e^2 bohr^2")
print(f"correlation coefficient along z = {rho:.6f}")
print(f"probability of equal signs along z = {p_same:.6f}")
print(f"falloff power of correlation, R to 2R = {p_corr:.4f}")
print(f"falloff power of variance change = {p_var:.4f}")
print("BEST PRODUCT STATE, z axis")
print(f"size of interaction energy = {abs(E_product):.1e} hartree")
print(f"variance of dipole = {var_product:.6f} e^2 bohr^2")
print("TIME EVOLUTION, z axis")
print(f"largest drift in coupled ground state = {drift:.1e} e^2 bohr^2")
print(f"sudden coupling: largest <dA dB> = {max(quench):.4e} e^2 bohr^2")
print(f"two-time function, half period = {two_time[1]:.4f} e^2 bohr^2")
print("WITH DIPOLE-QUADRUPOLE COUPLING")
print(f"mean shift of charge in A = {shift_a:.4e} bohr")
print(f"mean shift of charge in B = {shift_b:.4e} bohr")
print(f"formula 6 C6/(k R^7) = {shift_formula:.4e} bohr")
print(f"mean dipole of A along z = {-shift_a:.4e} e bohr")
print(f"falloff power of mean shift = {p_shift:.3f}")
print(f"at 2R: k <a_z> = {k*shift_far:.4e} hartree/bohr")
print(f"at 2R: dE/dR = {slope:.4e} hartree/bohr")
print("TWO HYDROGEN ATOMS, dipole coupling, no exchange")
print(f"R = {RH} bohr, polarizability = {polH:.4f} bohr^3")
print(f"energy = {EH:.4e} hartree, C6 = {C6H:.3f} hartree bohr^6")
print(f"<dA_z dB_z> = {corrH:.4e} e^2 bohr^2")
print(f"R^3 <dA_z dB_z> = {corrH*RH**3:.4f}, 2 C6/3 = {2*C6H/3:.4f} (a.u.)")
print("all good")
```

Running it gives:

```
OSCILLATOR MODEL, atomic units
omega = 0.5 hartree/hbar, R = 10.0 bohr
spring constant k = 0.25 hartree/bohr^2
polarizability alpha = 4.000 bohr^3
C6 = 6.000 hartree bohr^6
coupling ratio 2 alpha/R^3 = 0.0080
London energy -C6/R^6 = -6.000000e-06 hartree
pair energy, diagonalization = -6.000090e-06 hartree
pair energy = -163.27 micro-eV
part of pair energy from z axis = -4.000080e-06 hartree
<V> = -1.200036e-05 hartree
rise of internal energy = 6.000270e-06 hartree
variance <d_z^2>, isolated atom = 1.000000 e^2 bohr^2
relative variance change in pair, z = 2.4001e-05
<dA_z dB_z> = 4.000160e-03 e^2 bohr^2
<dA_x dB_x> = -2.000020e-03 e^2 bohr^2
correlation coefficient along z = 0.004000
probability of equal signs along z = 0.501273
falloff power of correlation, R to 2R = 3.0001
falloff power of variance change = 6.0001
BEST PRODUCT STATE, z axis
size of interaction energy = 4.6e-249 hartree
variance of dipole = 1.000000 e^2 bohr^2
TIME EVOLUTION, z axis
largest drift in coupled ground state = 6.7e-16 e^2 bohr^2
sudden coupling: largest <dA dB> = 8.0002e-03 e^2 bohr^2
two-time function, half period = -1.0000 e^2 bohr^2
WITH DIPOLE-QUADRUPOLE COUPLING
mean shift of charge in A = 1.4260e-05 bohr
mean shift of charge in B = -1.4260e-05 bohr
formula 6 C6/(k R^7) = 1.4400e-05 bohr
mean dipole of A along z = -1.4260e-05 e bohr
falloff power of mean shift = 6.988
at 2R: k <a_z> = 2.8091e-08 hartree/bohr
at 2R: dE/dR = 2.8132e-08 hartree/bohr
TWO HYDROGEN ATOMS, dipole coupling, no exchange
R = 20.0 bohr, polarizability = 4.5000 bohr^3
energy = -1.0155e-07 hartree, C6 = 6.499 hartree bohr^6
<dA_z dB_z> = 5.4159e-04 e^2 bohr^2
R^3 <dA_z dB_z> = 4.3327, 2 C6/3 = 4.3327 (a.u.)
all good
```
